# Cholesky and Minimax Factorization of MP2 Energy Denominators

## The decision

One route to a low-scaling second-order perturbation (MP2) code is to factorize the orbital-energy denominators, which couple all four orbital indices. On this route the implementer has to choose a factorization and its number of terms, since each term repeats the expensive contraction. Two candidates are pivoted Cholesky decomposition and a minimax exponential sum.

Take a closed-shell reference with real canonical orbitals: $i,j$ occupied, $a,b$ virtual. Write $p=(i,a)$, $q=(j,b)$ and

$$x_p=\varepsilon_a-\varepsilon_i>0,\qquad D_{pq}=\frac1{x_p+x_q}.$$

With $V_{pq}=(ia|jb)$ and $K_{pq}=(ib|ja)$, the correlation energy is

$$E=-\sum_{pq}V_{pq}(2V_{pq}-K_{pq})D_{pq},$$

and its opposite-spin part is $E_{\rm OS}=-\sum_{pq}V_{pq}^2D_{pq}$. Atomic units are used, so $D$ has the unit hartree$^{-1}$.

Suppose $V_{pq}=\sum_P B_{pP}B_{qP}$ with $M$ auxiliary functions, and $D_{pq}\approx\sum_n L_p^nL_q^n$. Writing $V_{pq}^2$ as a double sum over $P,Q$ separates $p$ from $q$:

$$E_{\rm OS}\approx-\sum_n\sum_{PQ}\Big(\sum_pL_p^nB_{pP}B_{pQ}\Big)^2 .$$

For $N$ pairs $p$ and $r$ terms this costs of order $rNM^2$, against $N^2M$ for building all of $V$. It pays when $rM$ is well below $N$. The exchange product $VK$ does not separate in this way.

## Closed-form Cholesky vectors

Because every $x_p$ is positive,

$$\sum_{pq}c_pc_qD_{pq}=\int_0^\infty\Big(\sum_pc_pe^{-x_pt}\Big)^2dt\ge0 .$$

So $D$ is positive semidefinite. If the $x_p$ are distinct, the integral vanishes only when the sum is zero for all $t$. Multiplying the sum by $e^{x_{\min}t}$ and letting $t\to\infty$ makes the coefficient of the slowest exponential zero; repeating this removes every coefficient. $D$ is then positive definite.

Let $k_1,k_2,\dots$ be the values of $x$ at the pivots. The claim is that after $n$ steps the residual is

$$R^{(n)}_{pq}=\frac{\phi^{(n)}_p\phi^{(n)}_q}{x_p+x_q},\qquad \phi^{(n)}_p=\prod_{J=1}^n\frac{x_p-k_J}{x_p+k_J}.$$

For $n=0$ the product is empty and $R^{(0)}=D$. Assume the form holds after $n-1$ steps, drop that superscript, and let $k=k_n$ be the next pivot value, with factor $\phi_k$. The pivot element is $R_{kk}=\phi_k^2/(2k)$. Elimination subtracts

$$\frac{R_{pk}R_{kq}}{R_{kk}}=\phi_p\phi_q\frac{2k}{(x_p+k)(x_q+k)},$$

where $\phi_k^2$ has cancelled. The new residual is therefore $\phi_p\phi_q$ times

$$\frac1{x_p+x_q}-\frac{2k}{(x_p+k)(x_q+k)}
=\frac{(x_p+k)(x_q+k)-2k(x_p+x_q)}{(x_p+x_q)(x_p+k)(x_q+k)} .$$

The numerator is $x_px_q-kx_p-kx_q+k^2=(x_p-k)(x_q-k)$. Each index thus gains the factor $(x-k)/(x+k)$, which proves the claim. The Cholesky vector is

$$\frac{R_{pk}}{\sqrt{R_{kk}}}=\frac{\phi_k}{|\phi_k|}\,\frac{\sqrt{2k}}{x_p+k}\,\phi_p .$$

The leading sign is common to the whole vector and cancels in $L_pL_q$. Dropping it gives

$$L_p^n=\frac{\sqrt{2k_n}}{x_p+k_n}\prod_{J<n}\frac{x_p-k_J}{x_p+k_J}.$$

Once every distinct value of $x$ has been a pivot, each row of the residual contains a zero factor and the decomposition is complete. Repeated values need no extra vectors.

**Error control.** The residual is itself of the form $\phi_pD_{pq}\phi_q$, hence positive semidefinite. Its $2\times2$ minors give $|R_{pq}|\le\sqrt{R_{pp}R_{qq}}$, so the largest element lies on the diagonal:

$$\max_{pq}|R_{pq}|=\max_p\frac1{2x_p}\prod_J\Big(\frac{x_p-k_J}{x_p+k_J}\Big)^2 .$$

Pivot choice and stopping test both follow from this list of $N$ numbers.

**By hand.** For $x=1,2,5$ the first pivot is 1, where $1/(2x)$ is largest, and $L^1=\sqrt2/(x+1)=(0.7071,0.4714,0.2357)$. The remaining diagonal is $\frac14(\frac13)^2=0.0278$ at $x=2$ and $\frac1{10}(\frac46)^2=0.0444$ at $x=5$, so 5 comes next. At $x=2$ its vector is $\frac{\sqrt{10}}7\cdot\frac13=0.1506$. The last vector has one nonzero entry, of size $\frac24\cdot\frac13\cdot\frac37=0.0714$. The squares at $x=2$ add to $0.2222+0.0227+0.0051=0.2500=D_{22}$.

## Pseudocode for the Cholesky route

```
input: x[1..N] > 0, tolerance tau
f[p] = 1;  d[p] = 1/(2*x[p]);  n = 0
while max(d) > tau:
    a = x[argmax(d)];  n = n + 1
    L[:,n] = sqrt(2*a)/(x + a) * f
    f = f * (x - a)/(x + a)
    d = f*f/(2*x)
return L
```

Work and storage are of order $Nn$, and the $N\times N$ matrix is never formed. The diagonal is a product, so its rounding error is relative and is bounded by a small multiple of $n$ times the unit roundoff for given input energies. Explicit elimination instead subtracts numbers of order $1/(2x_{\min})$. Its absolute rounding error can make a tiny pivot negative, and the square root then fails.

## The minimax alternative

Set $y=(x_p+x_q)/(2x_{\min})$, which lies in $[1,R]$ with $R=x_{\max}/x_{\min}$. Choose positive $w_k,\alpha_k$ to minimize

$$\delta_K=\max_{1\le y\le R}\Big|\sum_{k=1}^Kw_ke^{-\alpha_ky}-\frac1y\Big| .$$

Then

$$D_{pq}\approx\frac1{2x_{\min}}\sum_kw_k\,e^{-\alpha_kx_p/(2x_{\min})}e^{-\alpha_kx_q/(2x_{\min})},$$

with element error at most $\delta_K/(2x_{\min})$. In both water sets below, the largest matrix error was tested to equal this limit within one part in a thousand.

**Recognizing the optimum.** A nonzero sum of $m$ real exponentials has at most $m-1$ real zeros. For $m=1$ this is clear. For larger $m$, multiply by one inverse exponential, which keeps the zeros, and differentiate: $m-1$ exponentials remain, with at most $m-2$ zeros by induction, and Rolle's theorem allows one more zero before differentiation.

Now let the error of a $K$-term sum $g$ reach $\pm\delta$ with alternating sign at $2K+1$ points. If another $K$-term sum $h$ had a smaller maximum error, then

$$g-h=(g-1/y)-(h-1/y)$$

would have the sign of the first bracket at all these points, hence at least $2K$ zeros. But $g-h$ has at most $2K$ exponentials and so at most $2K-1$ zeros. No such $h$ exists.

**Computing it.**

```
build a K-term sum interpolating 1/y at 2K points
move the points gradually towards the zero pattern
    of the (K-1)-term optimum, re-solving each time
repeat until the 2K+1 error peaks have equal height:
    locate the peaks y_j, with errors e_j
    linearize in (ln alpha, ln w); solve for level peaks
    halve the requested change until the spread falls
```

The middle stage matters. A Newton step leaves a second-order remainder; if this exceeds the smallest error peak, the sign pattern can be lost, and the step must then be cut. A start with very uneven peaks can therefore stall.

## A lower bound for any factorization

Let $A$ be any symmetric matrix of rank $n$ with $|D_{pq}-A_{pq}|\le\epsilon$. Restrict both to $m>n$ chosen indices $S$. The top $n+1$ eigenvectors of $D_{SS}$ span a space too large to avoid the null space of $A_{SS}$, so it contains a unit vector $c$ with $A_{SS}c=0$. Hence

$$\lambda_{n+1}(D_{SS})\le c^TD_{SS}c=c^T(D_{SS}-A_{SS})c\le m\epsilon .$$

The last step holds because the norm of an $m\times m$ matrix with elements bounded by $\epsilon$ is at most $m\epsilon$. So $\epsilon\ge\lambda_{n+1}(D_{SS})/m$. The bounds used here take $S$ as the first $m$ Cholesky pivots and keep the best $m\le12$.

## What the two errors have in common

With $v=\ln x$ and $v_J=\ln k_J$, each factor is $(x-k_J)/(x+k_J)=\tanh[(v-v_J)/2]$. Only ratios of energies enter, so the natural spacing of pivots is logarithmic.

Consider an infinite lattice $v_J=Jh$ and let $f(v)=\ln\tanh^2(v/2)$, for which $f'(v)=2/\sinh v$. Integration by parts gives the Fourier transform

$$F(s)=-\frac2s\int_{-\infty}^{\infty}\frac{\sin sv}{\sinh v}dv=-\frac{2\pi}s\tanh\frac{\pi s}2 .$$

The boundary terms vanish, also at $v=0$, where $\sin sv$ suppresses the logarithm. The integral follows from $1/\sinh v=2\sum_{j\ge0}e^{-(2j+1)v}$ for $v>0$: it equals $4\sum_j s/[s^2+(2j+1)^2]$, the partial-fraction series of $\pi\tanh(\pi s/2)$. Poisson summation, with $F(0)=-\pi^2$, yields

$$\sum_Jf(v-Jh)=-\frac{\pi^2}h-\sum_{m\ge1}\frac2m\tanh\frac{\pi^2m}h\cos\frac{2\pi mv}h .$$

Replacing each $\tanh$ by 1 costs corrections of order $e^{-2\pi^2/h}$. Since $\sum_m\cos(m\theta)/m=-\ln|2\sin(\theta/2)|$,

$$\prod_J\tanh^2\frac{v-Jh}2\approx4\sin^2\!\Big(\frac{\pi v}h\Big)e^{-\pi^2/h}.$$

This is the Cholesky diagonal error relative to $1/(2x)$.

For exponential sums, substitute $t=e^u$ in $1/y=\int_0^\infty e^{-yt}dt$ and apply the trapezoidal rule with spacing $h$ in $u$. Poisson summation expresses its error through

$$\int_0^\infty t^{-2\pi im/h}e^{-yt}dt=\frac{\Gamma(1-2\pi im/h)}{y^{\,1-2\pi im/h}},\qquad m\ne0 .$$

The terms $m=\pm1$ dominate and give the relative amplitude $2|\Gamma(1+2\pi i/h)|$. From $|\Gamma(1+iz)|^2=\pi z/\sinh\pi z\approx2\pi ze^{-\pi z}$ with $z=2\pi/h$, this is approximately $(4\pi/\sqrt h)e^{-\pi^2/h}$.

Both errors carry the factor $e^{-\pi^2/h}$. At $h=1.5$ the midpoint pivot product is $5.553\times10^{-3}$, in agreement with its formula; the trapezoidal error is $1.425\times10^{-2}$, against $1.424\times10^{-2}$ from the Gamma function.

If $n$ pivots cover the range, $h\approx\ln R/n$, and the logarithm of the relative Cholesky error should fall by about $\pi^2/\ln R$ per vector. This is an estimate for wide ranges, and it ignores the ends.

The same count does not hold for the trapezoidal sum. Leaving out the integral below some $t_{\min}$ costs a relative error of about $yt_{\min}$, so the nodes must reach further down as the error shrinks, and more than $\ln R/h$ terms are needed. The trapezoidal rule is also not the minimax sum. The common factor therefore makes similar ranks plausible but does not prove them. For pivots placed one by one where the relative error is largest (not the absolute diagonal, as in the pseudocode), at $R=10^{12}$, the measured fall between vectors 40 and 120 is 0.32 per vector against an estimated 0.357. It depends on the window: 0.29 between vectors 20 and 60, and 0.34 between vectors 100 and 200.

The estimate must not be used to set ranks at small $R$. For $R=8.08$ it predicts $9.87/2.09=4.7$ per vector, while between two and seven terms the Cholesky errors for water fall on average by only 2.6 per vector, and the minimax errors by 2.7 per term.

## Water: reading the numbers

The test case is water with OH distance 0.96 Å and angle 104.5°, at the RHF/cc-pVDZ level. The frozen-core MP2 correlation energy is $-0.201822$ hartree, tested against a separate MP2 implementation. It is the reference for the factorization error alone; basis-set incompleteness, higher-order correlation and relativity are left out. The numbers below belong to this basis and are not converged: in cc-pVTZ the frozen-core energy is $-0.2617$ hartree, $R$ grows to 21.9 (frozen core) and 51.7 (all electrons), and the Cholesky and minimax ranks in the table rise by up to one.

With the oxygen core frozen, $N=76$ and $x$ runs from 0.678 to 5.480 hartree. Including the core raises $N$ to 95 and $R$ from 8.08 to 36.4. The ranks needed are:

| Tolerance (hartree$^{-1}$) | Frozen: Cholesky / minimax / bound | All: Cholesky / minimax / bound |
|---|---|---|
| $10^{-2}$ | 2 / 2 / 2 | 3 / 3 / 2 |
| $10^{-3}$ | 4 / 3 / 3 | 4 / 4 / 3 |
| $10^{-4}$ | 4 / 4 / 4 | 5 / 5 / 4 |
| $10^{-5}$ | 5 / 5 / 4 | 7 / 6 / 5 |

For water at tolerances between $10^{-2}$ and $10^{-5}$ hartree$^{-1}$, the Cholesky and minimax ranks differ by at most one, in cc-pVDZ and also in cc-pVTZ; this is an observation, not a theorem. Where a method meets the bound, no other symmetric factorization can use fewer terms at that tolerance. Where it does not, the bound leaves open whether a shorter one exists.

**The first error.** After the first pivot $m=x_{\min}$, set $t=x/m$. The diagonal $(t-1)^2/[2mt(t+1)^2]$ is stationary when $4/(t^2-1)=1/t$, so $t=2+\sqrt5=4.24$. The predicted second pivot is $4.24\times0.678=2.87$ hartree; among the actual values, the diagonal is largest at 2.81. The maximum is $0.0902/(2m)=0.0665$ hartree$^{-1}$, as found in both sets. Adding large core excitations does not change it.

**The weak third vector.** In the frozen-core set the Cholesky error falls only from $5.75\times10^{-3}$ to $2.00\times10^{-3}$ at the third vector, then to $4.7\times10^{-5}$ at the fourth. After two pivots the diagonal has two peaks of similar height: $5.75\times10^{-3}$ at $x=5.480$, and at $x=1.280$

$$\frac1{2.561}\Big(\frac{0.602}{1.958}\Big)^2\Big(\frac{1.531}{4.091}\Big)^2=5.17\times10^{-3}.$$

The third pivot removes the first peak but multiplies the second only by $(4.200/6.760)^2=0.386$, leaving $2.00\times10^{-3}$. The fourth pivot removes that one. Minimax levels all its peaks together and reaches $3.6\times10^{-4}$ with three terms.

**When Cholesky is ahead.** With all electrons, Cholesky has the smaller error at two vectors ($1.23\times10^{-2}$ against $1.30\times10^{-2}$) and at five ($3.9\times10^{-5}$ against $5.3\times10^{-5}$). This does not contradict minimax optimality, which concerns exponential sums on a continuous interval. Cholesky uses other functions and sees only the actual $x$. These have a wide gap: valence values end at 5.48, and since the virtual energies span at most $5.48-0.68=4.80$, core values start no lower than $24.70-4.80=19.90$ hartree. For two vectors the closed form shows the effect of the gap: with the same pivots the diagonal would reach $1.30\times10^{-2}$ at $x=14.4$, inside the gap, but at the actual value 20.74 it is $1.23\times10^{-2}$. The gap only widens the lead, however: on the whole interval without a gap the second pivot would be 2.87, and the closed form then gives a largest diagonal of $1.28\times10^{-2}$ near $x=14.7$, still below the minimax error. For five vectors the cause was not examined.

## From matrix error to energy error

If every element of $D$ is wrong by at most $\epsilon$, then $|\Delta E_{\rm OS}|\le\epsilon\sum V^2$. For the total energy, $K$ contains the same numbers as $V$ in another order, so the Cauchy–Schwarz inequality gives $\sum|VK|\le\sum V^2$ and

$$|\Delta E|\le3\epsilon\sum_{pq}V_{pq}^2 .$$

The sum can be obtained for about the cost of one term, by setting $L_p=1$ in the contraction of the first section. Here it is 0.6986 hartree$^2$ (in cc-pVTZ it is 1.216, and the guarantee below then takes seven minimax terms or eight Cholesky vectors). To guarantee $10^{-5}$ hartree one needs $\epsilon\le10^{-5}/2.096=4.8\times10^{-6}$ hartree$^{-1}$. Minimax satisfies this with five terms ($1.5\times10^{-6}$); Cholesky just misses with five ($5.2\times10^{-6}$) and needs six. The bound is cautious: with four terms both actual errors are already about $3\times10^{-6}$ hartree.

Equal matrix errors need not give equal energy errors. With one term the largest element errors are 0.066 and 0.063 hartree$^{-1}$, yet the energy errors are $+0.051$ hartree for Cholesky and $-0.003$ for minimax. After the first pivot every residual element is nonnegative, because no $x_p$ lies below $k_1$, so its contributions to $E_{\rm OS}$ all have one sign. The minimax error changes sign with $y$, which permits cancellation.

Truncated Cholesky does have a useful sign rule. Each vector changes $E_{\rm OS}$ by $-\sum_{PQ}(\cdots)^2\le0$, and the remaining error $\sum R_{pq}V_{pq}^2$ is nonnegative by the same rearrangement. $E_{\rm OS}$ therefore descends monotonically to its full value, as was also tested for water. The argument does not extend to the exchange part.

## Choosing, and failure modes

**Separability.** The exponential splits further, $e^{-x_pt}=e^{\varepsilon_it}e^{-\varepsilon_at}$, so occupied and virtual orbitals can be transformed separately, for example into localized functions. The Cholesky factor $1/(\varepsilon_a-\varepsilon_i+k_n)$ keeps $i$ and $a$ coupled. If the algorithm needs this split, use the exponential sum. If it works with pairs $(i,a)$, Cholesky needs no quadrature tables or nonlinear solver.

**Small gaps.** As $x_{\min}\to0$, the largest element $1/(2x_{\min})$ and $R$ both diverge. If some $x_p\le0$, the integral representation fails and neither scheme applies. A constant shift is harmless while the shifted values stay positive: $1/(x_p+x_q+s)$ is the same problem with $x_p\to x_p+s/2$.

**Geometry scans.** When two diagonal elements tie, a small displacement can switch the pivot. The truncated energy may then jump, by at most the sum of the error bounds on the two sides. Keep the pivot pairs fixed along the scan and monitor the diagonal, or tighten the tolerance.

**Reusing minimax tables.** A sum optimized for $R'\ge R$ keeps its error limit on $[1,R]$. One optimized for a smaller range may exceed its limit beyond that range, so $R$ must be checked whenever core orbitals or high virtuals are added.

The remaining errors and pivots, and the parameters of the three-term minimax sum for the frozen-core set, are in the numerical output below.

## Table of computed values

```
Small set x = 1, 2, 5 (hartree); pivot values: [1. 5. 2.]
  x=1: L = 0.707107 0.000000 0.000000 hartree^-1/2
  x=2: L = 0.471405 0.150585 0.071429 hartree^-1/2
  x=5: L = 0.235702 0.210819 0.000000 hartree^-1/2
Water RHF/cc-pVDZ: OH 0.96 angstrom, angle 104.5 degrees
RHF energy -76.026654 hartree
Frozen-core MP2 correlation energy -0.20182182 hartree
Opposite-spin part -0.15107967 hartree
Sum of squared integrals 0.698628 hartree^2
frozen core: N=76, x from 0.67806 to 5.47976 hartree, R=8.0816
  pivot values (hartree): 0.6781 2.8109 5.4798 1.2803 0.8829 4.0731 1.8615
  n; max error Cholesky, minimax, lower bound (1/hartree); MP2 error Cholesky, minimax (hartree)
  1; 6.647e-02 6.287e-02 3.254e-02; +5.10e-02 -3.28e-03
  2; 5.749e-03 5.133e-03 2.076e-03; +1.03e-03 -2.95e-04
  3; 1.995e-03 3.551e-04 1.347e-04; +2.78e-04 -3.90e-05
  4; 4.680e-05 2.351e-05 7.016e-06; +3.09e-06 +3.03e-06
  5; 5.153e-06 1.517e-06 3.916e-07; +7.32e-07 -5.45e-08
  6; 3.536e-07 9.617e-08 2.109e-08; +6.57e-08 +5.93e-09
  7; 1.272e-08 6.025e-09 1.163e-09; +1.99e-10 -4.80e-10
  tolerance 1e-02/hartree: rank Cholesky 2, minimax 2, lower bound 2
  tolerance 1e-03/hartree: rank Cholesky 4, minimax 3, lower bound 3
  tolerance 1e-04/hartree: rank Cholesky 4, minimax 4, lower bound 4
  tolerance 1e-05/hartree: rank Cholesky 5, minimax 5, lower bound 4
all electrons: N=95, x from 0.67806 to 24.69537 hartree, R=36.4208
  pivot values (hartree): 0.6781 2.8109 20.7360 1.2803 5.4798 0.8829 24.6954
  n; max error Cholesky, minimax, lower bound (1/hartree)
  1; 6.647e-02 6.310e-02 2.856e-02
  2; 1.226e-02 1.304e-02 3.491e-03
  3; 4.037e-03 2.230e-03 6.431e-04
  4; 7.514e-04 3.495e-04 6.111e-05
  5; 3.946e-05 5.325e-05 4.083e-06
  6; 2.491e-05 7.979e-06 1.210e-06
  7; 1.352e-06 1.181e-06 1.169e-07
  tolerance 1e-02/hartree: rank Cholesky 3, minimax 3, lower bound 2
  tolerance 1e-03/hartree: rank Cholesky 4, minimax 4, lower bound 3
  tolerance 1e-04/hartree: rank Cholesky 5, minimax 5, lower bound 4
  tolerance 1e-05/hartree: rank Cholesky 7, minimax 6, lower bound 5
Three-term minimax, frozen core, scaled variable y (dimensionless):
  alpha: 2.571286 0.757715 0.122218
  w: 2.938876 1.039841 0.324839  delta: 4.8157e-04
Log spacing 1.5: midpoint pivot product 5.55282e-03, formula 5.55286e-03
  trapezoid relative error 1.42530e-02, Gamma formula 1.42436e-02
Wide range R=1e+12: log error drop per vector 0.3238, pi^2/ln R 0.3572
```
